# Truncation ripples in S(k): sharp cuts, Lorch windows and reciprocal vectors: verification in Python

```python
"""
Result under test: cutting g(r) at R makes ripples of period 2 pi/R in S(k).
The Lorch factor averages k[S(k)-1] over one such period, at the price of
broader peaks. Direct evaluation on reciprocal vectors of a periodic cell
has no cut-off ripple.

Symbols: rho number density, h = g-1, F(k) = k[S(k)-1], R cut-off radius,
L cell side. Lengths in bohr, wavenumbers in 1/bohr.
Model fluid: h = A exp(-a r) sin(kappa r)/(kappa r) - B exp(-r^2/(2 b^2)).
Model gas: independent two-atom molecules, bond vector = d * random unit
vector + Gaussian vector of standard deviation s per component.
"""
import numpy as np

rho, A, B, a, kappa, b = 0.008, 5.0, 5.8, 0.1, 1.4, 1.1
R = 12.0
gl_x, gl_w = np.polynomial.legendre.leggauss(24)


def nodes(lower, upper, panels=40):
    """Composite Gauss-Legendre nodes and weights."""
    edges = np.linspace(lower, upper, panels + 1)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    x = mid[:, None] + half[:, None] * gl_x
    return x.ravel(), (half[:, None] * gl_w).ravel()


def h_model(r):
    return (A * np.exp(-a * r) * np.sinc(kappa * r / np.pi)
            - B * np.exp(-r**2 / (2 * b**2)))


def F_closed(k):
    core = -k * rho * B * (2 * np.pi * b**2)**1.5 * np.exp(-(k * b)**2 / 2)
    peak = a / (a**2 + (k - kappa)**2) - a / (a**2 + (k + kappa)**2)
    return core + 2 * np.pi * rho * A / kappa * peak


def S_closed(k):
    return 1 + F_closed(k) / k


def F_cut(k, cut, lorch=False, panels=40):
    """Quadrature of the transform of h from 0 to the cut."""
    r, w = nodes(0.0, cut, panels)
    weight = w * r * h_model(r)
    if lorch:
        weight = weight * np.sinc(r / cut)
    k = np.atleast_1d(k)
    return 4 * np.pi * rho * (np.sin(np.outer(k, r)) @ weight)


def S_cut(k, cut, lorch=False):
    return 1 + F_cut(k, cut, lorch) / np.atleast_1d(k)


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2))


# ---- Infinite model fluid: necessary conditions and closed form ----
r_scan = np.linspace(1e-6, 60, 60001)
k_scan = np.linspace(1e-3, 12, 12001)
g_min = 1 + h_model(r_scan).min()
S_min = S_closed(k_scan).min()
assert g_min >= 0 and S_min >= 0
k_test = np.array([0.25, 0.5, 1.0, 1.4, 2.0, 3.0, 5.0])
S_full = 1 + F_cut(k_test, 350.0, panels=200) / k_test
assert np.allclose(S_full, S_closed(k_test), atol=1e-9)

# ---- A sharp cut equals convolution with the sine kernel ----
dq = 0.01
q = np.arange(-6000, 6001) * dq
for k in k_test:
    kernel = (R / np.pi) * np.sinc(R * (k - q) / np.pi)
    convolved = np.sum(F_closed(q) * kernel) * dq
    assert abs(convolved - F_cut(k, R)[0]) < 1e-6

# ---- Exact error of an exponentially damped oscillating tail ----
p = a - 1j * kappa


def tail_error(k, cut):
    z = np.exp(-p * cut) * (k * np.cos(k * cut) + p * np.sin(k * cut))
    return -4 * np.pi * rho * A / (kappa * k) * np.imag(z / (p**2 + k**2))


k_wide = np.linspace(0.1, 8, 800)
assert np.allclose(S_cut(k_wide, R) - S_closed(k_wide),
                   tail_error(k_wide, R), atol=1e-9)

# ---- Ripple period from the zeros of the computed error ----
k_high = np.arange(3.0, 8.0, 0.002)
periods, high_rms = {}, {}
for cut in (9.0, 12.0, 15.0):
    error = S_cut(k_high, cut) - S_closed(k_high)
    i = np.where(error[:-1] * error[1:] < 0)[0]
    zeros = k_high[i] - error[i] * 0.002 / (error[i + 1] - error[i])
    periods[cut] = 2 * np.mean(np.diff(zeros))
    high_rms[cut] = rms(error)
    assert abs(periods[cut] * cut / (2 * np.pi) - 1) < 0.01
# The 9 bohr cut lies close to a node of h, so its ripple is weaker at
# large k (here 3 to 8 bohr^-1). Below 1 bohr^-1 a cut at a node gives a
# larger error than a cut near an extremum of r h(r).
assert abs(h_model(9.0)) < 0.1 * abs(h_model(12.0))
assert high_rms[9.0] < high_rms[12.0]

# ---- Lorch factor equals a running mean over one ripple period ----
for k in k_test:
    qq, ww = nodes(k - np.pi / R, k + np.pi / R, 4)
    running_mean = R / (2 * np.pi) * np.sum(ww * F_cut(qq, R))
    assert abs(running_mean - F_cut(k, R, True)[0]) < 1e-10

# ---- Residual Lorch ripple, isolated by a second difference ----
k_far = 114.5 * np.pi / R
triple = S_cut(k_far + np.array([-1, 0, 1]) * np.pi / R, R, True)
lorch_ripple = (2 * triple[1] - triple[0] - triple[2]) / 4
lorch_predicted = -4 * np.pi * rho * h_model(R) / k_far**3
assert abs(lorch_ripple / lorch_predicted - 1) < 0.03

lorch_high = rms(S_cut(k_high, R, True) - S_closed(k_high))
k_low = np.linspace(0.1, 1.0, 400)
plain_low = rms(S_cut(k_low, R) - S_closed(k_low))
lorch_low = rms(S_cut(k_low, R, True) - S_closed(k_low))
assert lorch_high < high_rms[R]
S_peak = S_closed(kappa)
plain_peak = S_cut(kappa, R)[0]
lorch_peak = S_cut(kappa, R, True)[0]
assert lorch_peak < plain_peak < S_peak

# ---- Particle configurations in a periodic cubic cell ----
rng = np.random.default_rng(2718)
L, molecules, d, s = 24.0, 16, 4.0, 0.3
N, V = 2 * molecules, L**3
half_cell = L / 2
orders = np.arange(1, 5)
k_cell = 2 * np.pi * orders / L
k_off = 1.5 * 2 * np.pi / L
first, second = np.triu_indices(N, 1)


def bond_factor(k):
    return np.exp(-(k * s)**2 / 2) * np.sinc(k * d / np.pi)


r_q, w_q = nodes(0.0, half_cell)
lorch_q = np.sinc(r_q / half_cell)


def sphere_integral(k, window):
    return 4 * np.pi * np.sum(w_q * r_q**2 * window * np.sinc(k * r_q / np.pi))


def density_modes(positions, k):
    """|sum exp(-i k x)|^2/N for each configuration and each axis."""
    return np.abs(np.exp(-1j * k * positions).sum(axis=1))**2 / N


plain_all, lorch_all, direct_all, off_all, single_all = [], [], [], [], []
chunks, chunk_size = 10, 2000
for _ in range(chunks):
    start = rng.random((chunk_size, molecules, 3)) * L
    axis = rng.normal(size=start.shape)
    axis /= np.linalg.norm(axis, axis=2, keepdims=True)
    end = start + d * axis + s * rng.normal(size=start.shape)
    pos = np.concatenate([start, end], axis=1)
    sep = pos[:, first] - pos[:, second]
    sep -= L * np.round(sep / L)
    dist = np.sqrt(np.sum(sep**2, axis=2))
    inside = dist < half_cell
    window = inside * np.sinc(dist / half_cell)
    plain, lorch, direct = [], [], []
    for k in k_cell:
        wave = np.sinc(k * dist / np.pi)
        plain.append(1 + 2 / N * np.sum(wave * inside, axis=1)
                     - N / V * sphere_integral(k, 1.0))
        lorch.append(1 + 2 / N * np.sum(wave * window, axis=1)
                     - N / V * sphere_integral(k, lorch_q))
        modes = density_modes(pos, k)
        direct.append(modes.mean(axis=1))
        if k == k_cell[0]:
            single_all.append(modes[:, 0])
    plain_all.append(np.array(plain))
    lorch_all.append(np.array(lorch))
    direct_all.append(np.array(direct))
    off_all.append(density_modes(pos, k_off).mean(axis=1))

# Choice of periodic image: immaterial on the grid, not between grid points.
wrapped = pos % L
assert np.allclose(density_modes(pos, k_cell[1]),
                   density_modes(wrapped, k_cell[1]), atol=1e-9)
image_change = rms(density_modes(pos, k_off) - density_modes(wrapped, k_off))
assert image_change > 0.01


def mean_and_error(blocks):
    data = np.concatenate(blocks, axis=-1)
    return data.mean(axis=-1), data.std(axis=-1) / np.sqrt(data.shape[-1])


plain_S, plain_se = mean_and_error(plain_all)
lorch_S, lorch_se = mean_and_error(lorch_all)
direct_S, direct_se = mean_and_error(direct_all)
off_S, off_se = mean_and_error(off_all)
true_S = 1 + bond_factor(k_cell)
ripple = (-1.0)**orders / (np.pi * orders**2)

# Radial probability density of the bond length, for the Lorch expectation.
bond_pdf = r_q / (d * s * np.sqrt(2 * np.pi)) * (
    np.exp(-(r_q - d)**2 / (2 * s**2)) - np.exp(-(r_q + d)**2 / (2 * s**2)))
assert abs(np.sum(w_q * bond_pdf) - 1) < 1e-9
lorch_expected = np.array([
    1 + np.sum(w_q * bond_pdf * lorch_q * np.sinc(k * r_q / np.pi))
    - 2 / V * sphere_integral(k, lorch_q) for k in k_cell])

assert np.all(np.abs(direct_S - true_S) < 5 * direct_se)
assert np.all(np.abs(plain_S - true_S - ripple) < 5 * plain_se)
assert np.all(np.abs(lorch_S - lorch_expected) < 5 * lorch_se)
assert abs(plain_S[0] - true_S[0]) > 10 * plain_se[0]

# Between grid points the shape of the cell adds a spurious term.
phi = bond_factor(k_off)
cell_shape = np.sinc(k_off * L / (2 * np.pi))**2
off_expected = 1 + phi + (molecules - 1) / 2 * (1 + phi)**2 * cell_shape
assert abs(off_S - off_expected) < 5 * off_se
single = np.concatenate(single_all)
relative_scatter = single.std() / single.mean()
assert abs(relative_scatter - 1) < 0.15

# ---- Printed numbers ----
print("MODEL FLUID, infinite system")
print(f"rho = {rho} bohr^-3, A = {A}, B = {B}")
print(f"a = {a} bohr^-1, kappa = {kappa} bohr^-1, b = {b} bohr")
print(f"smallest g = {g_min:.4f}, smallest S = {S_min:.4f}")
print(f"cut R = {R} bohr, h(R) = {h_model(R):.5f}")
print(f"h(9 bohr) = {h_model(9.0):.5f}")
for cut in periods:
    print(f"R = {cut:4.1f} bohr: period = {periods[cut]:.4f}, "
          f"2 pi/R = {2*np.pi/cut:.4f} bohr^-1")
    print(f"   rms error of S, k = 3 to 8 bohr^-1: {high_rms[cut]:.3e}")
print("R = 12 bohr: k (bohr^-1), true S, plain cut, Lorch")
for k in k_test:
    print(f"  {k:5.2f} {S_closed(k):9.5f} {S_cut(k, R)[0]:9.5f} "
          f"{S_cut(k, R, True)[0]:9.5f}")
print(f"rms error, k = 0.1 to 1 bohr^-1: plain {plain_low:.4f}, "
      f"Lorch {lorch_low:.4f}")
print(f"rms error, k = 3 to 8 bohr^-1: plain {high_rms[R]:.3e}, "
      f"Lorch {lorch_high:.3e}")
print(f"Lorch ripple at k = {k_far:.3f} bohr^-1: {lorch_ripple:.3e}")
print(f"  leading formula: {lorch_predicted:.3e}")
print("MOLECULE GAS, periodic cube")
print(f"L = {L} bohr, N = {N} atoms, cut L/2 = {half_cell} bohr")
print(f"bond d = {d} bohr, spread s = {s} bohr")
print(f"configurations = {chunks * chunk_size}")
print(f"grid step 2 pi/L = {2*np.pi/L:.4f} bohr^-1")
print("n, k (bohr^-1), true S, direct, plain cut, Lorch")
for j, n in enumerate(orders):
    print(f"  {n} {k_cell[j]:.4f} {true_S[j]:.4f} {direct_S[j]:.4f} "
          f"{plain_S[j]:.4f} {lorch_S[j]:.4f}")
print("n, standard errors: direct, plain, Lorch")
for j, n in enumerate(orders):
    print(f"  {n} {direct_se[j]:.4f} {plain_se[j]:.4f} {lorch_se[j]:.4f}")
print("n, plain cut minus true S, predicted ripple")
for j, n in enumerate(orders):
    print(f"  {n} {plain_S[j]-true_S[j]:+.4f} {ripple[j]:+.4f}")
print(f"off-grid k = {k_off:.4f} bohr^-1: true S = {1+phi:.4f}")
print(f"  density sum = {off_S:.4f}, predicted = {off_expected:.4f}")
print(f"scatter/mean of one mode, n = 1: {relative_scatter:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
MODEL FLUID, infinite system
rho = 0.008 bohr^-3, A = 5.0, B = 5.8
a = 0.1 bohr^-1, kappa = 1.4 bohr^-1, b = 1.1 bohr
smallest g = 0.0878, smallest S = 0.0532
cut R = 12.0 bohr, h(R) = -0.07956
h(9 bohr) = 0.00542
R =  9.0 bohr: period = 0.6991, 2 pi/R = 0.6981 bohr^-1
   rms error of S, k = 3 to 8 bohr^-1: 2.195e-03
R = 12.0 bohr: period = 0.5245, 2 pi/R = 0.5236 bohr^-1
   rms error of S, k = 3 to 8 bohr^-1: 3.916e-03
R = 15.0 bohr: period = 0.4176, 2 pi/R = 0.4189 bohr^-1
   rms error of S, k = 3 to 8 bohr^-1: 2.677e-03
R = 12 bohr: k (bohr^-1), true S, plain cut, Lorch
   0.25   0.09103   0.16015   0.12686
   0.50   0.19773   0.12286   0.23654
   1.00   0.57134   0.45229   0.66565
   1.40   1.98350   1.58573   1.32659
   2.00   0.93699   0.96679   0.93363
   3.00   0.99782   0.99860   0.99677
   5.00   1.00019   0.99635   1.00015
rms error, k = 0.1 to 1 bohr^-1: plain 0.1216, Lorch 0.0414
rms error, k = 3 to 8 bohr^-1: plain 3.916e-03, Lorch 1.581e-04
Lorch ripple at k = 29.976 bohr^-1: 2.992e-07
  leading formula: 2.970e-07
MOLECULE GAS, periodic cube
L = 24.0 bohr, N = 32 atoms, cut L/2 = 12.0 bohr
bond d = 4.0 bohr, spread s = 0.3 bohr
configurations = 20000
grid step 2 pi/L = 0.2618 bohr^-1
n, k (bohr^-1), true S, direct, plain cut, Lorch
  1 0.2618 1.8244 1.8276 1.5059 1.5204
  2 0.5236 1.4084 1.4054 1.4867 1.3376
  3 0.7854 1.0000 0.9989 0.9646 1.0014
  4 1.0472 0.8032 0.8025 0.8225 0.8380
n, standard errors: direct, plain, Lorch
  1 0.0073 0.0040 0.0028
  2 0.0056 0.0019 0.0013
  3 0.0039 0.0010 0.0006
  4 0.0032 0.0006 0.0004
n, plain cut minus true S, predicted ripple
  1 -0.3186 -0.3183
  2 +0.0783 +0.0796
  3 -0.0354 -0.0354
  4 +0.0193 +0.0199
off-grid k = 0.3927 bohr^-1: true S = 1.6322
  density sum = 2.5378, predicted = 2.5320
scatter/mean of one mode, n = 1: 0.957
ALL CHECKS PASSED
```
